\section*{Correlation of yield with slot position in a randomly ordered lot}

\subsection*{1. Premises and conventions}

A lot of $n\ge 2$ wafers passes, one wafer at a time, over the hotplate of a resist track. The slot $j=1,\dots,n$ is the place of a wafer in this sequence. The plate temperature drifts from slot to slot. To test whether the drift affects yield, we first find the mean and variance of the yield--slot correlation when it does not.

Label the wafers $i=1,\dots,n$. Before the bake they are put in an order $\sigma$, where $\sigma(j)$ is the wafer in slot $j$. Three premises:
\begin{itemize}
\item[P1.] Fixed yields. Wafer $i$ has the yield $y_i$, whichever order is drawn.
\item[P2.] The $y_i$ are not all equal.
\item[P3.] Uniform order. Each of the $n!$ orders has probability $1/n!$.
\end{itemize}
The expectation $\mathrm{E}$, the variance $\mathrm{Var}$ and the probability $\Pr$ refer to the draw of $\sigma$. No distribution is assumed for the yields. Yields are quoted in percent, and their differences in percentage points, also written \%.

Let $\bar y$ be the mean yield of the lot and $x_j=j-(n+1)/2$ the centred slot number. The sums of squares are
\begin{equation}
S_y=\sum_{i=1}^n (y_i-\bar y)^2,\qquad
S_x=\sum_{j=1}^n x_j^2=\frac{n(n^2-1)}{12}.
\label{eq:S}
\end{equation}
Reordering changes neither $\bar y$ nor $S_y$, and P2 gives $S_y>0$. Define
\begin{equation}
u_i=\frac{y_i-\bar y}{\sqrt{S_y}},\qquad v_j=\frac{x_j}{\sqrt{S_x}}.
\label{eq:uv}
\end{equation}
Both are unit vectors with zero sum:
\begin{equation}
\sum_i u_i=\sum_j v_j=0,\qquad \sum_i u_i^2=\sum_j v_j^2=1.
\label{eq:norm}
\end{equation}
The Pearson correlation between yield and slot is their scalar product after reordering,
\begin{equation}
r=\frac{\sum_j x_j\,(y_{\sigma(j)}-\bar y)}{\sqrt{S_xS_y}}
=\sum_{j=1}^n v_j\,u_{\sigma(j)}.
\label{eq:r}
\end{equation}
The denominator is the same for all orders, so the randomness of $r$ sits in the numerator. Without P2 the ratio is $0/0$ and $r$ is undefined.

\subsection*{2. The smallest model: three wafers}

For $n=2$, conditions \eqref{eq:norm} fix $u=\pm(-1,1)/\sqrt2$. The two orders give $r=1$ and $r=-1$, so the mean is $0$ and the variance is $1$. Here $u$ has no continuous parameter. The smallest lot in which the pattern of yields can be varied has $n=3$.

For $n=3$ we have $x=(-1,0,1)$ and $S_x=2$. Write an order as $(a,b,c)$, the wafers in slots 1, 2, 3. The middle slot has zero weight, and \eqref{eq:r} becomes
\begin{equation}
r=\frac{y_c-y_a}{\sqrt{2S_y}}=\frac{u_c-u_a}{\sqrt2}.
\label{eq:r3}
\end{equation}

The vectors with zero sum form a plane, with the orthonormal basis
\begin{equation}
e_1=\frac{(-1,0,1)}{\sqrt2}=v,\qquad e_2=\frac{(1,-2,1)}{\sqrt6}.
\label{eq:basis}
\end{equation}
A unit vector in this plane is fixed by one angle, $u=e_1\cos\theta+e_2\sin\theta$, with
\begin{equation}
\cos\theta=\frac{y_3-y_1}{\sqrt{2S_y}},\qquad
\sin\theta=\frac{y_1-2y_2+y_3}{\sqrt{6S_y}}.
\label{eq:theta}
\end{equation}
The level and the spread of the yields have dropped out; $\theta$ carries the remaining pattern. In components,
\begin{equation}
u_1=-\frac{\cos\theta}{\sqrt2}+\frac{\sin\theta}{\sqrt6},\quad
u_2=-\frac{2\sin\theta}{\sqrt6},\quad
u_3=\frac{\cos\theta}{\sqrt2}+\frac{\sin\theta}{\sqrt6}.
\label{eq:comp}
\end{equation}
Insert these in \eqref{eq:r3}:
\begin{equation}
\begin{aligned}
(1,2,3):&\quad r=\cos\theta,\\
(1,3,2):&\quad r=\tfrac12\cos\theta-\tfrac{\sqrt3}{2}\sin\theta=\cos(\theta+\pi/3),\\
(2,1,3):&\quad r=\tfrac12\cos\theta+\tfrac{\sqrt3}{2}\sin\theta=\cos(\theta-\pi/3).
\end{aligned}
\label{eq:three}
\end{equation}
The other three orders are the reverses of these. Reversal exchanges $a$ and $c$, which changes the sign of $r$ and so adds $\pi$ to the angle. The whole distribution is therefore
\begin{equation}
r_k=\cos\phi_k,\qquad \phi_k=\theta+\frac{k\pi}{3},\qquad k=0,\dots,5,
\label{eq:hex}
\end{equation}
each $k$ having probability $1/6$. The six values are the projections, on one axis, of the corners of a regular hexagon inscribed in the unit circle. Changing the yields rotates the hexagon.

\paragraph{Moments.} For an integer $m$, the geometric sum of $e^{\mathrm{i}mk\pi/3}$ over $k=0,\dots,5$ is $6$ if $m$ is a multiple of 6, and zero otherwise. Hence
\begin{equation}
\frac16\sum_{k=0}^5\cos m\phi_k=
\begin{cases}\cos m\theta, & m \text{ a multiple of } 6,\\ 0, & \text{otherwise.}\end{cases}
\label{eq:harm}
\end{equation}
Take $m=1$ for the mean. For the second moment use $\cos^2\phi=(1+\cos2\phi)/2$ and $m=2$:
\begin{equation}
\mathrm{E}\,r=0,\qquad \mathrm{Var}\,r=\mathrm{E}\,r^2=\frac12\qquad\text{for every }\theta.
\label{eq:var3}
\end{equation}
This is $1/(n-1)$ at $n=3$, for any three yields that are not all equal.

The odd moments vanish because $r_{k+3}=-r_k$. For the next two even moments use
\begin{equation}
\begin{aligned}
\cos^4\phi&=\tfrac18\,(3+4\cos2\phi+\cos4\phi),\\
\cos^6\phi&=\tfrac1{32}\,(10+15\cos2\phi+6\cos4\phi+\cos6\phi).
\end{aligned}
\label{eq:powers}
\end{equation}
By \eqref{eq:harm}, the constants and the term in $\cos6\phi$ survive the average:
\begin{equation}
\mathrm{E}\,r^4=\frac38,\qquad \mathrm{E}\,r^6=\frac{5}{16}+\frac{\cos6\theta}{32}.
\label{eq:high}
\end{equation}
The distribution of $r$ thus depends on the yields, although its variance does not. With three wafers the dependence first appears in the sixth moment.

\subsection*{3. Three lots in numbers}

Take three model lots with assumed yields. Lot A has unequal steps, lot B has one low wafer, and lot C has equal steps.

\begin{center}
\begin{tabular}{lccc}
\hline
 & A & B & C\\
\hline
$y_1$ (\%) & 88 & 60 & 70\\
$y_2$ (\%) & 91 & 90 & 80\\
$y_3$ (\%) & 97 & 90 & 90\\
$\sqrt{S_y}$ (\%) & 6.48 & 24.5 & 14.1\\
$\theta$ (rad) & $0.190$ & $-\pi/6$ & $0$\\
\hline
\end{tabular}
\end{center}

Equation \eqref{eq:r3} gives $r$ for each order. The last two rows are averages over the six orders.

\begin{center}
\begin{tabular}{ccrrr}
\hline
$k$ & order & A & B & C\\
\hline
0 & $(1,2,3)$ & $0.982$ & $0.866$ & $1.000$\\
1 & $(1,3,2)$ & $0.327$ & $0.866$ & $0.500$\\
2 & $(3,1,2)$ & $-0.655$ & $0$ & $-0.500$\\
3 & $(3,2,1)$ & $-0.982$ & $-0.866$ & $-1.000$\\
4 & $(2,3,1)$ & $-0.327$ & $-0.866$ & $-0.500$\\
5 & $(2,1,3)$ & $0.655$ & $0$ & $0.500$\\
\hline
 & $\mathrm{E}\,r^2$ & $0.500$ & $0.500$ & $0.500$\\
 & $\mathrm{E}\,r^6$ & $0.326$ & $0.281$ & $0.344$\\
\hline
\end{tabular}
\end{center}

The three variances agree with \eqref{eq:var3}. The sixth moments agree with \eqref{eq:high}; lots B and C give its minimum $9/32$ and its maximum $11/32$. The tails differ too: $\Pr(|r|\ge 9/10)$ is $1/3$ for lots A and C and zero for lot B.

Each value of $|r|$ is shared by an order and its reverse. The probability of a value of $|r|$ at least as large as the one drawn is therefore at least $1/3$. A single lot of three cannot reject P1 in this two-sided test at a level below $1/3$.

\paragraph{Role of P3.} Replace the uniform draw by a coin toss between the order $(1,2,3)$ and its reverse. This keeps $k=0$ and $k=3$. The mean is still zero, but the variance is $\cos^2\theta$, which is 0.964 for lot A and depends on the yields. A draw that removes the mean correlation need not give the variance $1/(n-1)$.

\subsection*{4. Any lot size}

Under P3 a given slot holds each wafer with probability $1/n$. By \eqref{eq:norm},
\begin{equation}
\mathrm{E}\,u_{\sigma(j)}=\frac1n\sum_i u_i=0,\qquad
\mathrm{E}\,u_{\sigma(j)}^2=\frac1n\sum_i u_i^2=\frac1n.
\label{eq:one}
\end{equation}
Two different slots $j\ne l$ hold each ordered pair of different wafers with probability $1/[n(n-1)]$. The sum of $u_iu_{i'}$ over such pairs is $(\sum_i u_i)^2-\sum_i u_i^2=-1$, so
\begin{equation}
\mathrm{E}\,u_{\sigma(j)}u_{\sigma(l)}=-\frac{1}{n(n-1)}\qquad (j\ne l).
\label{eq:two}
\end{equation}
The yields have disappeared from both \eqref{eq:one} and \eqref{eq:two}. Averaging \eqref{eq:r} gives $\mathrm{E}\,r=0$. Averaging its square, with $\sum_{j\ne l}v_jv_l=-1$ by the same argument, gives
\begin{equation}
\mathrm{E}\,r^2=\frac1n\sum_j v_j^2-\frac{1}{n(n-1)}\sum_{j\ne l}v_jv_l
=\frac1n+\frac{1}{n(n-1)}.
\label{eq:sum}
\end{equation}
Hence, under P1--P3 and for every $n\ge2$,
\begin{equation}
\boxed{\;\mathrm{E}\,r=0,\qquad \mathrm{Var}\,r=\frac{1}{n-1}\;}
\label{eq:main}
\end{equation}

Two extensions follow from the proof.
\begin{itemize}
\item Let the yields be random, independent of $\sigma$, and with probability one not all equal. Conditional on the yields, \eqref{eq:main} holds with the same two values for each outcome. It then holds unconditionally, whatever the joint distribution of the yields.
\item The slot numbers entered through \eqref{eq:norm} and nothing else. They may be replaced by any fixed, non-constant score of the slot, centred and normalized as in \eqref{eq:uv}. The plate temperature is such a score, for a linear or a nonlinear drift that does not depend on $\sigma$.
\end{itemize}

\subsection*{5. The small model against the general result}

Equations \eqref{eq:one} and \eqref{eq:two} give the covariance matrix of the reordered vector $u$:
\begin{equation}
C=\frac{1}{n-1}\Bigl(I-\frac{J}{n}\Bigr),\qquad \mathrm{Var}\,r=v^{\mathsf T}Cv.
\label{eq:cov}
\end{equation}
Here $I$ is the identity and $J$ is the matrix of ones. The bracket projects on the space of vectors with zero sum, which has dimension $n-1$. Random ordering shares the unit squared length of $u$ equally among $n-1$ orthogonal directions, and $r$ is the component along one of them.

For $n=3$ the space is the plane \eqref{eq:basis}, and $C=(e_1e_1^{\mathsf T}+e_2e_2^{\mathsf T})/2$. The $1/2$ found from the hexagon is the reciprocal of the dimension of that plane.

\paragraph{Four wafers.} Add the low wafer of lot B to lot A and list all 24 orders. With the slot number as score, the average of $r^2$ is 0.3333. Now take a plate that warms up, with the score $1-e^{-(j-1)/\tau}$ and an assumed $\tau=2$ slots. The average of $r^2$ is 0.3333. Both equal $1/3$, as \eqref{eq:main} requires.

\paragraph{One low wafer among $n$.} Lot B extends to any size in closed form. Let $n-1$ wafers share one yield and let the remaining wafer lie below it. Then $u=-\sqrt{(n-1)/n}$ for the low wafer and $u=1/\sqrt{n(n-1)}$ for each of the others. Since the $v_j$ sum to zero, the common value cancels from \eqref{eq:r} and the difference remains. With the low wafer in slot $j$,
\begin{equation}
r=-\sqrt{\frac{n}{n-1}}\;v_j,\qquad \max|r|=\sqrt{\frac{3}{n+1}}.
\label{eq:low}
\end{equation}
The $n$ slots are equally likely, so $\mathrm{E}\,r^2=[n/(n-1)]/n=1/(n-1)$ again. At $n=3$ the maximum is $\sqrt3/2$, the value in the table for lot B.

For a lot of $n=25$, the standard deviation of $r$ is 0.204. With one low wafer, $|r|$ cannot exceed 0.340, however low that wafer is. With equally spaced yields, the sorted order gives $r=1$. The variance is the same in the two cases, so it does not determine the tail probabilities.

\subsection*{6. When the drift does affect yield}

Keep P2 and P3, and replace P1 by a linear model. The plate temperature in slot $j$ and the yield of the wafer baked there are
\begin{equation}
T_j=T_0+g\,x_j,\qquad Y_j=y_{\sigma(j)}-\kappa\,(T_j-T_0).
\label{eq:drift}
\end{equation}
Here $T_0$ is the mean plate temperature, $g\ge0$ the rise per slot, and $\kappa\ge0$ the yield lost per kelvin. Now $y_i$ is the yield that wafer $i$ would have at $T_0$. The $Y_j$ are assumed to stay between 0 and 1. Define the loss per slot and the scaled drift,
\begin{equation}
\beta=\kappa g,\qquad \lambda=\beta\sqrt{S_x/S_y},
\label{eq:lambda}
\end{equation}
and take $\lambda<1$. The $x_j$ sum to zero, so the mean of the $Y_j$ is still $\bar y$, and
\begin{equation}
Y_j-\bar y=\sqrt{S_y}\,\bigl(u_{\sigma(j)}-\lambda v_j\bigr).
\label{eq:Y}
\end{equation}
Let $r$ remain the correlation \eqref{eq:r} of the $y_i$ with the slot; it still obeys \eqref{eq:main}. The vector in brackets has the component $r-\lambda$ along $v$. Its squared length is $1-2\lambda r+\lambda^2$, which is at least $(1-\lambda)^2$ and hence positive. The observed correlation of $Y_j$ with the slot is
\begin{equation}
R=\frac{r-\lambda}{\sqrt{1-2\lambda r+\lambda^2}},
\label{eq:R}
\end{equation}
and reduces to $r$ for $\beta=0$. The least-squares slope of yield against slot is
\begin{equation}
B=\frac{1}{S_x}\sum_j x_jY_j=\sqrt{\frac{S_y}{S_x}}\,(r-\lambda)=-\beta+\sqrt{\frac{S_y}{S_x}}\;r.
\label{eq:slope}
\end{equation}
The slope is linear in $r$, so \eqref{eq:main} gives its first two moments. With $s^2=S_y/(n-1)$,
\begin{equation}
\mathrm{E}\,B=-\beta,\qquad
\mathrm{Var}\,B=\frac{S_y}{(n-1)S_x}=\frac{12\,s^2}{n(n^2-1)}.
\label{eq:varB}
\end{equation}
Random ordering makes the slope an unbiased estimate of $-\beta$, even if the incoming yields have a trend of their own.

\paragraph{Lot A on a drifting plate.} Assume $g=0.5$ K per slot and a loss $\kappa$ of 4\,\% per kelvin. Then $\beta$ is 2.0\,\% per slot and $\lambda=0.436$. Inserting \eqref{eq:hex} in \eqref{eq:R} and \eqref{eq:slope} gives the six outcomes of the model.

\begin{center}
\begin{tabular}{ccrr}
\hline
$k$ & order & $B$ (\% per slot) & $R$\\
\hline
0 & $(1,2,3)$ & $2.5$ & $0.945$\\
1 & $(1,3,2)$ & $-0.5$ & $-0.115$\\
2 & $(3,1,2)$ & $-5.0$ & $-0.822$\\
3 & $(3,2,1)$ & $-6.5$ & $-0.991$\\
4 & $(2,3,1)$ & $-3.5$ & $-0.629$\\
5 & $(2,1,3)$ & $1.0$ & $0.277$\\
\hline
\end{tabular}
\end{center}

The slopes have the mean $-2.0$\,\% per slot and the standard deviation 3.24\,\% per slot, in agreement with \eqref{eq:varB}. The observed correlation has the mean $-0.222$ and the variance 0.457. These differ from $0$ and $1/2$: equation \eqref{eq:main} does not carry over to $R$ once P1 is dropped.

In the incoming order $(1,2,3)$ the slope is positive, although heating lowers the yield. The rising trend of the $y_i$ outweighs the drift. By \eqref{eq:slope} this happens when $r>\lambda$, which is the case in two of the six orders.

\subsection*{7. Limits that need no yield distribution}

Take $L$ lots of $n$ wafers, each satisfying P2, and draw their orders independently. Let $\bar r$ be the mean of their correlations. Variances of independent terms add, so
\begin{equation}
\mathrm{E}\,\bar r=0,\qquad \mathrm{Var}\,\bar r=\frac{1}{L(n-1)}.
\label{eq:lots}
\end{equation}
The lots may differ in mean yield, spread and pattern. Chebyshev's inequality gives, for $t>0$,
\begin{equation}
\Pr(|\bar r|\ge t)\le\frac{1}{L(n-1)\,t^2}.
\label{eq:cheb}
\end{equation}
Under P1 the observed correlation is $r$ itself. Flag the bake step when the mean observed correlation reaches, in magnitude,
\begin{equation}
t_\alpha=\frac{1}{\sqrt{\alpha L(n-1)}}.
\label{eq:limit}
\end{equation}
The probability of a false flag is then at most $\alpha$. For $n=25$ and $\alpha=0.05$, the limit is 0.913 for one lot and 0.289 for $L=10$ lots.

The same variance bounds the chance of a slope with the wrong sign. Reversing an order sends $x_j$ to $-x_j$ and $r$ to $-r$, and leaves the probability of the order unchanged. So $r$ and $\bar r$ are symmetric about zero, and each tail carries half of the probability in \eqref{eq:cheb}. For lots with a common $S_y$ and a common $\beta>0$, the mean slope $\bar B$ is non-negative when $\bar r\ge\lambda$. Therefore
\begin{equation}
\Pr(\bar B\ge0)\le\frac{1}{2L(n-1)\lambda^2}=\frac{6\,s^2}{L\,n(n^2-1)\,\beta^2}.
\label{eq:sign}
\end{equation}

For $n=25$ keep the same $\kappa$, and assume $g=0.05$ K per slot and a spread $s$ of 3\,\%. The plate rises by 1.2 K across the lot, $\beta$ is 0.20\,\% per slot, and $\lambda=0.491$. The slope of one lot has the standard deviation 0.0832\,\% per slot, so $\beta$ is 2.40 standard deviations. In this model the bound \eqref{eq:sign} on the probability of a wrong sign is 8.65\,\% for one lot and 0.865\,\% for 10 lots.

\subsection*{8. Separating the bake from a later step}

Let an etch follow the bake, and let the etch slot have no effect on yield. Call $r'$ the correlation between the final yields and the etch slot. If the wafers keep their order, the two slot numbers coincide and $r'=R$. The correlations then cannot tell the two steps apart.

Instead draw a second uniform order $\sigma'$ before the etch, independently of $\sigma$. Given $\sigma$, the yields \eqref{eq:drift} are fixed, and they are not all equal because $\lambda<1$. Premises P1--P3 thus hold for $\sigma'$, and \eqref{eq:main} applies for each $\sigma$.

For lot A baked in the order $(1,2,3)$, the final yields are 90, 91 and 95\,\%. By \eqref{eq:r3}, the six etch orders give $r'=\pm0.189$, $\pm0.756$ and $\pm0.945$, with the mean square 0.500.

The conditional mean and variance of $r'$ do not depend on $\sigma$, and $R$ is fixed once $\sigma$ is given. Averaging over $\sigma$ gives
\begin{equation}
\mathrm{E}\,r'=0,\qquad \mathrm{Var}\,r'=\frac{1}{n-1},\qquad \mathrm{E}\,(Rr')=0.
\label{eq:etch}
\end{equation}
The drift shifts the mean slope against the bake slot to $-\beta$. The correlation with the etch slot keeps the mean and variance \eqref{eq:main}, so the limit \eqref{eq:limit} flags the etch with probability at most $\alpha$ while the hotplate drifts.